# Unfolding phonons of disordered hafnium-zirconium oxide with Bloch translations

In a Hf$_{0.5}$Zr$_{0.5}$O$_2$ memory capacitor the two cations share one sublattice without order. Zirconium has about half the mass of hafnium, so a vibration that moves the cations is in general scattered by the disorder. Phonon bands of a crystal are nevertheless drawn against wavevector. A lattice-dynamics calculation can represent the disorder by a large supercell, and for 192 atoms it returns 576 modes at one supercell wavevector. Which of them belong to the zone centre, and which to the zone boundary?

## The first attempt and its failure

The parent structure here is cubic fluorite, with one cation and two oxygens per primitive cell. The supercell has $n$ cells along each primitive vector, $N=n^3$ in all. Label the cells by

$$\mathbf R_l=\sum_{i=1}^3 l_i\mathbf a_i,\qquad l_i=0,\dots,n-1 .$$

Let $\kappa$ label the atom in a cell and $\alpha$ the Cartesian direction. In the harmonic approximation, $m\ddot u=-\Phi u$. Setting $u=m^{-1/2}e\,e^{-i\omega t}$ and multiplying by $m^{-1/2}$ gives

$$De_J=\omega_J^2e_J,\qquad D=m^{-1/2}\Phi m^{-1/2}.$$

$D$ is Hermitian, so the modes $e_J(l,\kappa\alpha)$ can be chosen orthonormal.

A natural first scheme takes the Fourier transform of a mode at the relaxed atomic positions $\mathbf r_{l\kappa}$ and calls its squared modulus the weight at $\mathbf k$. Summed over the $N$ sampled wavevectors, this weight is

$$\sum_{\kappa\alpha}\sum_{ll'}e^*(l,\kappa\alpha)e(l',\kappa\alpha)\,
\frac1N\sum_{\mathbf k}e^{i\mathbf k\cdot(\mathbf r_{l\kappa}-\mathbf r_{l'\kappa})}.$$

The terms $l=l'$ give the norm, one. The others vanish if the position differences are lattice vectors, but in general not after relaxation. For an alloy cell with $n=4$ in which half the oxygens are displaced by 0.040 nm, sampled at the wavevector fractions $0,\frac14,\frac12,\frac34$ along each primitive reciprocal vector, the totals range from 0.937 to 1.070 in one cation arrangement (the limits move by one to three hundredths in others). Weight has been lost in some modes and invented in others. Moreover, adding a primitive reciprocal vector to $\mathbf k$ changes the result, although it labels the same Bloch state.

The remedy is to ask how the mode behaves when its field is moved from cell to cell. That needs cell labels, not relaxed coordinates.

## Projecting on translations

The field in the home supercell continues into its images as

$$e(l+S)=e^{i\mathbf Q\cdot\mathbf S}e(l),$$

where $\mathbf S$ is a supercell lattice vector and $\mathbf Q$ the supercell wavevector. Define the translation by $m$ cells as $(T_me)(l)=e(l-m)$. It permutes the cells and supplies a phase when the boundary is crossed, so it is unitary, and $T_mT_p=T_{m+p}$.

A Bloch field $e(l)=e^{i\mathbf k\cdot\mathbf R_l}c$ obeys $T_me=e^{-i\mathbf k\cdot\mathbf R_m}e$. To keep this component, undo its phase and average:

$$P_{\mathbf k}=\frac1N\sum_m e^{i\mathbf k\cdot\mathbf R_m}T_m .$$

The allowed wavevectors follow from consistency. Replacing $m$ by $m+S$ multiplies $T_m$ by $e^{-i\mathbf Q\cdot\mathbf S}$ and the prefactor by $e^{i\mathbf k\cdot\mathbf S}$. The term is unchanged if $e^{i(\mathbf k-\mathbf Q)\cdot\mathbf S}=1$ for every $\mathbf S$. Therefore $\mathbf k=\mathbf Q+\mathbf G$, with $\mathbf G$ a supercell reciprocal vector. Two vectors $\mathbf G$ that differ by a primitive reciprocal vector count once, which leaves $N$ wavevectors. In fractions of the primitive reciprocal vectors they are $k_i=Q_i+g_i/n$, $g_i=0,\dots,n-1$.

For an integer $h$ that is not a multiple of $n$, the geometric sum gives

$$\sum_{r=0}^{n-1}e^{2\pi ihr/n}=\frac{e^{2\pi ih}-1}{e^{2\pi ih/n}-1}=0;$$

if $h$ is a multiple of $n$, the sum is $n$. Now multiply two projectors and set $s=m+p$:

$$P_{\mathbf k}P_{\mathbf k'}=\frac1{N^2}\sum_s e^{i\mathbf k'\cdot\mathbf R_s}T_s\sum_m e^{i(\mathbf k-\mathbf k')\cdot\mathbf R_m}
=\delta_{\mathbf k\mathbf k'}P_{\mathbf k}.$$

Since $T_m^\dagger=T_{-m}$, relabelling $m\to-m$ shows $P_{\mathbf k}^\dagger=P_{\mathbf k}$. Summing over wavevectors gives

$$\sum_{\mathbf k}P_{\mathbf k}=\frac1N\sum_mT_m\,e^{i\mathbf Q\cdot\mathbf R_m}\prod_{i=1}^3\sum_{g_i=0}^{n-1}e^{2\pi ig_im_i/n}=T_0=1,$$

because the product is $N$ for $m=0$ and zero for the other $m$.

Define $W_J(\mathbf k)=\langle e_J|P_{\mathbf k}|e_J\rangle$. It cannot be negative, since it equals $\|P_{\mathbf k}e_J\|^2$. Its total is

$$\sum_{\mathbf k}W_J(\mathbf k)=\langle e_J|e_J\rangle=1 .$$

Nothing here requires $D$ to have primitive translation symmetry, or $\omega_J^2$ to be positive. Disorder and harmonic instability leave the total intact.

For computation, put $l'=l-m$ in the projected field:

$$(P_{\mathbf k}e_J)(l)=\frac1N\sum_{l'}e^{i\mathbf k\cdot(\mathbf R_l-\mathbf R_{l'})}e_J(l')
=\frac{e^{i\mathbf k\cdot\mathbf R_l}}{\sqrt N}c_J(\mathbf k),$$

$$c_J(\mathbf k)=\frac1{\sqrt N}\sum_le^{-i\mathbf k\cdot\mathbf R_l}e_J(l).$$

The squared norm contains $N$ equal terms $|c_J|^2/N$, hence

$$W_J(\mathbf k)=\frac1N\sum_{\kappa\alpha}\left|\sum_le^{-i\mathbf k\cdot\mathbf R_l}e_J(l,\kappa\alpha)\right|^2 .$$

A second sum rule uses completeness, $\sum_Je_J^*(l,\kappa\alpha)e_J(l',\kappa\alpha)=\delta_{ll'}$. Expanding the square leaves $N$ diagonal terms for each of nine components:

$$\sum_JW_J(\mathbf k)=9 .$$

With $N_v$ vacancies, the empty slots carry zero amplitude. Each mode total remains one, but three coordinates are missing per vacancy, so the same count gives $9-3N_v/N$ at every $\mathbf k$.

For the alloy with $n=4$ and $\mathbf Q=(0.031,0.067,0.113)$, the largest departure of a mode total from one is $2.7\times10^{-15}$. The sum over modes departs from nine by at most $3.6\times10^{-15}$. Weights computed by moving the field explicitly cell by cell agree with the Fourier formula within the test's tolerance, which is $10^{-10}$ plus $10^{-5}$ of the weight itself.

## Why a total of one is insufficient

Suppose that $\mathbf G$ is used in the phase where $\mathbf Q+\mathbf G$ belongs. The new phases still form a unitary transform of the cell index, so every total is still one. The labels are nevertheless wrong.

The ordered crystal exposes this. There $D$ commutes with all $T_m$, so a nondegenerate mode belongs to one wavevector and its weights are zero or one. With the wrong phase, a pure wave at $\mathbf Q$ has at $\mathbf G=0$ the weight

$$\prod_{i=1}^3\left|\frac14\sum_{r=0}^3e^{2\pi iQ_ir}\right|^2
=\prod_{i=1}^3\frac{\sin^2(4\pi Q_i)}{16\sin^2(\pi Q_i)} .$$

The three factors are 0.953, 0.797 and 0.506, with product 0.384. This is the largest single weight found in the ordered HfO$_2$ cell with the wrong phase. With the correct phase the weights pass the zero-or-one test, and the selected frequencies match those of the three-atom cell within $1.3\times10^{-12}$ cm$^{-1}$.

Degenerate modes need care, because a diagonalization may return any orthonormal basis of their space. If $\Pi$ projects on that space, the summed weight $\mathrm{Tr}(\Pi P_{\mathbf k})$ does not depend on the basis. At $\mathbf Q=0$ the eigenvectors can be chosen real, and complex conjugation of the Fourier sum then gives $W(\mathbf k)=W(-\mathbf k)$. Symmetry-related wavevectors mix as well: in the basis returned here, one ordered mode has a top weight of 0.044, and another eigensolver or atom ordering gives a different value (0.04 to 0.06). Such spreading is no sign of disorder, and the weights summed over each degenerate space passed the test of being integers.

## Mass weighting or displacements?

One may prefer to project normalized displacements $u\propto m^{-1/2}e$. Rigid translation shows the difference. Its mass-weighted vector is proportional to $\sqrt m$, which varies from cation to cation. Dividing its squared zone-centre amplitude by its squared norm gives

$$W(\Gamma)=\frac{\langle\sqrt{m_M}\rangle^2+2m_O}{\langle m_M\rangle+2m_O}
=1-\frac{\mathrm{Var}(\sqrt{m_M})}{\langle m_M\rangle+2m_O},$$

where $M$ denotes a cation. The roots of 178.49 and 91.224 are 13.360 and 9.551. For equal numbers the variance is the square of half their difference, 3.63. The denominator is $134.857+31.998=166.855$, so $W(\Gamma)=0.978$.

Normalized displacements give one for this motion, and their mode totals are also one. But they are not mutually orthogonal when masses differ. In the alloy, disorder also mixes wavevectors. For one arrangement at $\mathbf Q=0$, the sum over modes ranges from 8.040 to 9.721 across the 64 wavevectors. Mass-weighted projection is the better choice when spectral weight must be conserved at each $\mathbf k$. A displacement response instead needs the unnormalized amplitudes $m^{-1/2}e_J$. Completeness gives their squared sum over modes as $\sum_{\kappa\alpha}\langle1/m_\kappa\rangle$, again independent of $\mathbf k$.

## From weights to a spectrum

One label per mode is in general too little for an alloy. The useful object is

$$A(\mathbf k,\lambda)=\sum_JW_J(\mathbf k)\,\delta(\lambda-\omega_J^2).$$

Inserting the complete set of modes in the resolvent gives

$$\mathrm{Tr}\,P_{\mathbf k}(z-D)^{-1}=\sum_J\frac{W_J(\mathbf k)}{z-\omega_J^2}.$$

For $z=\lambda+i\eta$, $-1/\pi$ times its imaginary part is $A$ broadened by Lorentzians of half-width $\eta$ in squared frequency. Before broadening, the first moment of $A$ is $\sum_JW_J\omega_J^2=\mathrm{Tr}\,P_{\mathbf k}D$; the tails of a Lorentzian are too long for the broadened function to have one.

The example uses central springs: $k_1=60$ N/m for cation–oxygen, $k_2=60$ N/m for oxygen–oxygen and $k_3=40$ N/m for cation–cation neighbours. A spring along the unit vector $\hat{\mathbf n}$ contributes a block $k\hat{\mathbf n}\hat{\mathbf n}^T$, with trace $k$. An oxygen has four cation and six oxygen neighbours; a cation has eight oxygen and twelve cation neighbours. The off-diagonal cation blocks carry a minus sign, and the pairs $\pm\mathbf d$ turn their phases into cosines:

$$\mathrm{Tr}\,P_{\mathbf k}D=\frac{2(4k_1+6k_2)}{m_O}+(8k_1+12k_3)\left\langle\frac1{m_M}\right\rangle
-k_3\sum_{\mathbf d}\cos(\mathbf k\cdot\mathbf d)\left\langle\frac1{\sqrt{m_lm_{l+d}}}\right\rangle .$$

The two oxygens sit on different primitive sublattices, so their coupling does not enter the trace. The formula was tested against the weighted sum of eigenvalues at all 64 wavevectors. At X, in one arrangement, it gives a root-mean-square frequency of 398.6 cm$^{-1}$ over the nine bands.

## What disorder does to the bands

To resolve individual bands, project $c_J(\mathbf k)$ on the eigenvectors of a virtual crystal whose cations all have the mean mass. Springs and composition are held fixed. Six random arrangements give these results at X, in cm$^{-1}$:

| Degeneracy | Virtual | Mean | Rms width |
|---|---:|---:|---:|
| 2 | 186.2 | 194.0 | 33.9 |
| 1 | 245.8 | 255.5 | 39.8 |
| 3 | 291.3 | 291.3 | 0.0 |
| 1 | 582.6 | 582.6 | 0.0 |
| 2 | 587.4 | 587.8 | 11.8 |

The upward shift of the second row can be traced. At $\mathbf X=(2\pi/a)(1,0,0)$ this band moves cations along $x$. Oxygen springs supply a restoring constant $8k_1/3=160$ N/m. Eight cation neighbours have $n_x^2=1/2$ and move in antiphase; they supply $4k_3=160$ N/m on site and another 160 N/m through the pair term. The virtual crystal divides 480 N/m by the mean mass. The alloy divides the on-site 320 N/m using $\langle1/m\rangle=0.008282$ u$^{-1}$. For uncorrelated neighbours the pair term takes $\langle m^{-1/2}\rangle^2=0.008060$ u$^{-1}$. The mean squared frequency is therefore multiplied by

$$\frac{320(0.008282)+160(0.008060)}{480/134.857}=1.107 .$$

Its root times 245.8 gives 258.6 cm$^{-1}$. From the table, $\sqrt{255.5^2+39.8^2}=258.6$ cm$^{-1}$. The light cations raise the average inverse mass above the inverse average mass.

The rows of zero width are oxygen motions that exert no force on any cation. Let $s_x,s_y,s_z=\pm1$ mark the eight oxygens around a cation. An oxygen wave polarized along $\alpha$, with phase factor $f$, exerts a force component $\beta$ proportional to $\sum s_\beta s_\alpha f$. At X one oxygen wave has $f=is_x$. Each product then contains an odd number of signs and sums to zero, for all three polarizations. The other has $f=-s_ys_z$; its $x$ polarization also cancels. These are the four unbroadened modes.

Their squared frequencies are $4k_1/(3m_O)$, plus $4k_2/m_O$ when oxygen neighbours along the polarization move in antiphase. With $k_1=k_2$ the two numerators are 80 and 320 N/m, hence the frequency ratio of two.

At $\Gamma$, the Raman mode moves the two oxygen sublattices oppositely. Here $f=s_xs_ys_z$, and the forces again cancel for every $\alpha$ and $\beta$. Its frequency,

$$\omega_R^2=\frac{4k_1/3+4k_2}{m_O},$$

is 582.6 cm$^{-1}$, with zero width under cation mass disorder. The cations stay at rest, so their masses cannot matter. The zero width relies on equal cation–oxygen springs and equal oxygen–oxygen springs.

The acoustic projection at $\Gamma$ has a mean of 4.4 rather than zero. Its virtual vector overlaps rigid translation by about 0.978 in weight; the remaining 0.022 lies at a mean frequency of about $4.4/0.022=200$ cm$^{-1}$. The true translations still have zero frequency.

A single mode of the alloy shows how one wavevector label can fail. Of the modes below $1.2\times186.2=223.4$ cm$^{-1}$ in one arrangement, the one with most weight at X lies at 208.4 cm$^{-1}$. Its total is

$$0.1188+0.0492+0.8320=1.0000,$$

where the terms are X, the next largest weight and the other 62 wavevectors. The measure $1/\sum_{\mathbf k}W^2$ is 27. Even the best representative of X below this limit has less than an eighth of its weight there. That fraction depends on the arrangement and on the cell size: in a larger supercell the weight at X is shared among more modes, so each one tends to carry less.

For the lowest X band, 48 arrangements of the smaller $2\times2\times2$ cell give a mean of 194.0 and a width of 34.9 cm$^{-1}$, against 194.0 and 33.9 for the larger cell. These two moments change little; that does not establish convergence of the detailed line shape.

## A polar distortion is not random disorder

Ferroelectric hafnia has a larger primitive cell than fluorite, so even a perfect polar crystal spreads over fluorite wavevectors. Consider ordered HfO$_2$ with every second oxygen plane normal to $x$ shifted along $z$. The translations that survive satisfy $e^{i\mathbf X\cdot\mathbf R}=1$. Two wavevectors can mix if their phases agree for all these translations, which leaves $\mathbf k$ and $\mathbf k+\mathbf X$. The weights passed a test of this two-point rule. For a shift of 0.040 nm, with springs varying as length$^{-6}$, the average weight outside the larger component is 0.248 at the generic $\mathbf Q$ used above. It depends on the supercell wavevector: at $\mathbf Q=(0.083,0.019,0.052)$ it is 0.269. If disorder alone is of interest, the polar cell is the better reference.

## How far the example is from a capacitor film

The lattice constant, 0.51 nm, is a rough typical value for the fluorite parent. The springs are round numbers that place the optic modes in the rough range of hafnia. Cubic hafnia is not the stable phase at room temperature; the positive springs make the model stable by construction. In particular, the $x$-polarized oxygen wave with $f=-s_ys_z$ at X, found here at 291.3 cm$^{-1}$, is the pattern that is unstable in real cubic hafnia and zirconia and leads to the tetragonal phase. Several omissions can be sized separately:

- **Polar structure.** The shift above, with an oxygen charge of $-2.5e$ and four shifted oxygens per cubic cell, gives a nominal polarization of $4(2.5e)(0.040\ \mathrm{nm})/(0.51\ \mathrm{nm})^3=48$ µC/cm$^2$. In the alloy, with the cation arrangement held fixed, it spreads the Raman pattern by 48 cm$^{-1}$ rms. Almost all of this is splitting and mixing by the distortion itself: the ordered virtual crystal with the same shift also gives 48 cm$^{-1}$, as a set of sharp lines. The real polar phase has further displacements, and the assumed spring law is crude.
- **Long-range electric forces.** In a longitudinal mode the field $-P/(\varepsilon_0\varepsilon_\infty)$ adds $Z^2e^2[1/m_M+1/(2m_O)]/(\varepsilon_0\varepsilon_\infty V)$ to $\omega^2$, with $V$ the primitive-cell volume. For rough values $Z=5$ and $\varepsilon_\infty=5$, the virtual-crystal infrared mode moves from 324 to 626 cm$^{-1}$. This is the largest of the frequency shifts estimated here.
- **Spring disorder.** Zr–O springs 10% softer lower the Raman mean to 579.0 and give a width of 3.8 cm$^{-1}$, in the same cation arrangement.
- **Temperature.** At 300 K the oxygen rms motion per axis is about 0.006 nm (0.00615 nm in the $n=4$ cell, which omits long acoustic waves; a dense wavevector mesh adds about 0.0003 nm), or about 3% of the cation–oxygen bond. A rough Grüneisen parameter of 2 and a volume expansion of $2\times10^{-5}$ K$^{-1}$, taken as constant from 0 to 300 K, imply a Raman softening of about 7 cm$^{-1}$ over that interval. The length$^{-6}$ spring law used above would correspond to a parameter of 1 and half that softening, so this is only an estimate of size. Anharmonic lifetimes are not included.

Effects that alter the eigenvectors of $D$ can redistribute the weight among wavevectors. They need not: in an ordered crystal, a change of springs that keeps the primitive translations alters the frequencies and polarizations at each wavevector but moves no weight between wavevectors. A uniform softening of all frequencies leaves the weights as they were. None of these effects changes the total for a normalized mode, provided each atom has its own slot in the parent lattice and all $N$ wavevectors are counted once. For the separate weights to keep their meaning, the atoms must also keep their parent-cell labels. The numerical output below gives the remaining values.

## Calculated quantities

```
lattice constant 0.51 nm; atoms 192; modes 576; k points 64
springs M-O, O-O, M-M: 60, 60, 40 N/m
masses Hf, Zr, O: 178.49, 91.224, 15.999 u; mean cation 134.857 u
generic Q (fractions): 0.031, 0.067, 0.113
largest |mode total - 1|: 2.7e-15
largest |sum over modes at one k - 9|: 3.6e-15
ordered cell, largest band error: 1.3e-12 cm^-1
wrong phase, ordered cell: largest single weight 0.384
ordered Q=0, smallest value of a mode's top weight: 0.044
mass-weighted Gamma weight of uniform translation: 0.9783
displacement weights, sum over modes: 8.040 to 9.721
relaxed-position phases, mode totals: 0.937 to 1.070
example mode: number 131, frequency 208.38 cm^-1
  weight at X 0.1188; next largest 0.0492
  other 62 weights together 0.8320; total 1.0000
  effective number of k points 1/sum W^2: 27.29
root of mean squared frequency at X, all 9 bands: 398.55 cm^-1
bands, 6 alloys: virtual crystal | mean | rms width | error of mean (cm^-1)
  Gamma x3: 0.00 | 4.40 | 31.42 | 0.04
  Gamma x3: 324.05 | 326.33 | 21.62 | 0.00
  Gamma x3: 582.64 | 582.64 | 0.00 | 0.00
  X x2: 186.19 | 194.04 | 33.94 | 0.04
  X x1: 245.79 | 255.48 | 39.83 | 0.05
  X x3: 291.32 | 291.32 | 0.00 | 0.00
  X x1: 582.64 | 582.64 | 0.00 | 0.00
  X x2: 587.44 | 587.79 | 11.75 | 0.00
lowest X band, 48 alloys of 2x2x2: mean 193.97, width 34.88 cm^-1
Raman mode formula: 582.64 cm^-1
Zr-O springs 10% softer: Raman mean 578.98, width 3.77 cm^-1
polar shift 0.040 nm, spring power 6; nominal P 48.3 uC/cm2
  Raman pattern: mean 581.2, rms spread 48.3 cm^-1
  ordered polar cell: mean weight outside the main k 0.248
rough cation charge 5.0 e, eps_inf 5.0: TO 324.0, LO 626.0 cm^-1
oxygen rms motion per axis at 300 K: 0.00615 nm
  relative to M-O bond 0.2208 nm: 2.78 %
rough Grueneisen 2.0, volume expansion 2e-05 /K:
  Raman softening up to 300 K about 7.0 cm^-1
```
